# The zero-temperature Thomas-Fermi accumulation layer at an electron-injecting contact: test program

```python
# Zero-temperature Thomas-Fermi accumulation layer in an undoped half-space x > 0.
# Result under test: phi = phi_s/(1+x/x0)^4 and n = n_s/(1+x/x0)^6,
# with x0^2 = 20 eps phi_s/(e n_s).
# e*phi: depth of the band edge below the Fermi level; n: electron density;
# eps: permittivity; mass: band mass; a_star = 4 pi eps hbar^2/(mass e^2).
# The quantum checks use a_star as length and hbar^2/(2 mass a_star^2) as energy.
import numpy as np
from scipy.constants import e, hbar, m_e, epsilon_0, k as k_B, pi
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import expit

mass_ratio, eps_ratio, phi_s, gap = 0.15, 20.0, 0.20, 1.7
mass, eps, nm = mass_ratio * m_e, eps_ratio * epsilon_0, 1e-9


def density(phi, m=mass):
    return (2 * m * e * np.maximum(phi, 0.0))**1.5 / (3 * pi**2 * hbar**3)


def shift_length(m=mass):
    return np.sqrt(20 * eps * phi_s / (e * density(phi_s, m)))


n_s = density(phi_s)
x0 = shift_length()
field = 4 * phi_s / x0
sheet = eps * field / e
a_star = 4 * pi * eps * hbar**2 / (mass * e**2)
k_s = np.sqrt(2 * mass * e * phi_s) / hbar
rydberg = hbar**2 / (2 * mass * a_star**2) / e

# Density law against an explicit count of plane waves in a periodic box.
side = 300 * nm
top = int(k_s * side / (2 * pi)) + 2
q2 = np.arange(-top, top + 1)**2
q2 = q2[:, None, None] + q2[None, :, None] + q2[None, None, :]
energy = (hbar * 2 * pi / side)**2 * q2 / (2 * mass)
n_count = 2 * np.count_nonzero(energy <= e * phi_s) / side**3
assert abs(n_count / n_s - 1) < 3e-3


# Shooting for the Poisson equation; depth in nm and potential in V.
def poisson(x, y):
    return [y[1], e * density(y[0]) / eps * nm**2]


def reaches_zero(x, y):
    return y[0]


def turns_up(x, y):
    return y[1]


reaches_zero.terminal = turns_up.terminal = True


def shoot(start_field):
    sol = solve_ivp(poisson, (0, 3000), [phi_s, -start_field], method="DOP853",
                    rtol=1e-12, atol=1e-16, events=(reaches_zero, turns_up))
    return len(sol.t_events[0]) > 0, sol.t[-1]


low, high = 0.0, 1.0
for _ in range(52):
    middle = (low + high) / 2
    if shoot(middle)[0]:
        high = middle
    else:
        low = middle
field_num = (low + high) / 2
assert abs(field_num / (field * nm) - 1) < 1e-8
x0_num = 4 * phi_s / field_num
depths = x0_num * np.array([0.0, 1.0, 2.0, 3.0])
path = solve_ivp(poisson, (0, depths[-1]), [phi_s, -field_num], method="DOP853",
                 rtol=1e-12, atol=1e-16, t_eval=depths)
phi_num = path.y[0]
n_num = density(phi_num)
X = depths * nm + x0
C = 450 * pi**4 * eps**2 * hbar**6 / (mass**3 * e**5)
assert np.allclose(phi_num, C / X**4, rtol=2e-4)
assert np.allclose(n_num, 1125 * pi * a_star**3 / (8 * X**6), rtol=3e-4)
slope_phi = np.log(phi_num[3] / phi_num[1]) / np.log(X[3] / X[1])
slope_n = np.log(n_num[3] / n_num[1]) / np.log(X[3] / X[1])
slope_plain = np.log(phi_num[3] / phi_num[1]) / np.log(depths[3] / depths[1])
assert abs(slope_phi + 4) < 1e-3 and abs(slope_n + 6) < 1e-3

# A wrong starting field: finite edge if too steep, upturn if too shallow.
steep, edge = shoot(1.01 * field_num)
shallow, turn = shoot(0.99 * field_num)
f0 = field * nm
edge_quad = quad(lambda p: 1 / np.sqrt((1.01 * f0)**2
                 - f0**2 * (1 - (p / phi_s)**2.5)), 0, phi_s)[0]
assert steep and not shallow and abs(edge / edge_quad - 1) < 1e-5

# Integrated charge and mean depth by quadrature of the profile.
total = quad(lambda u: (1 + u)**-6, 0, np.inf)[0] * n_s * x0
moment = quad(lambda u: u * (1 + u)**-6, 0, np.inf)[0] * n_s * x0**2
assert abs(total / (eps * field_num / nm / e) - 1) < 1e-7
assert abs(moment / total / (x0 / 4) - 1) < 1e-7

# Semiclassical limit: |d(1/k_F)/dx| = 1, derivative by finite difference.
X_wave = 15 * pi * a_star / 4


def inverse_k(position):
    return hbar / np.sqrt(2 * mass * e * phi_s * (x0 / position)**4)


step = 1e-4 * X_wave
rate = (inverse_k(X_wave + step) - inverse_k(X_wave - step)) / (2 * step)
assert abs(rate - 1) < 1e-6


# Finite temperature: Maxwell stress equals the pressure of the Fermi gas.
def thermal(T):
    kT = k_B * T / e
    edge_depth = np.linspace(phi_s, -9 * kT, 1500)
    root = np.linspace(0, np.sqrt(phi_s + 40 * kT), 1500)
    fermi = expit((edge_depth[:, None] - root**2) / kT)
    states = (2 * mass)**1.5 / (2 * pi**2 * hbar**3)
    n = states * e**1.5 * (fermi @ (2 * root**2)) * root[1]
    pressure = 2 / 3 * states * e**2.5 * (fermi @ (2 * root**4)) * root[1]
    F = np.sqrt(2 * pressure / eps)
    x = cumulative_trapezoid(-1 / F, edge_depth, initial=0)
    return x, n, F[0], edge_depth / kT


x_cold, n_cold, F_cold, _ = thermal(10)
x_warm, n_warm, F_warm, eta = thermal(300)
assert abs(F_cold / field - 1) < 2e-4
far = eta < -6
tail_slope = np.polyfit(x_warm[far], n_warm[far]**-0.5, 1)[0]
assert abs(tail_slope / (e / np.sqrt(2 * eps * k_B * 300)) - 1) < 5e-3
X_cold = x0 * (e * phi_s / (k_B * 10))**0.25
X_warm = x0 * (e * phi_s / (k_B * 300))**0.25

# Quantum checks in effective atomic units on a graded mesh.
K = 15 * pi / 2
s0 = x0 / a_star


def mesh(s, box, count):
    position = s * np.exp(np.linspace(0, np.log(1 + box / s), count + 1))
    h = np.diff(position)
    return position, h, (h[:-1] + h[1:]) / 2


def levels(V, h, w, number):
    diagonal = (1 / h[:-1] + 1 / h[1:]) / w + V
    beside = -1 / (h[1:-1] * np.sqrt(w[:-1] * w[1:]))
    E, vec = eigh_tridiagonal(diagonal, beside, select="i",
                              select_range=(0, number - 1))
    return E, vec**2 / w[:, None]


bound = []
for s in (s0, s0 / 2, s0 / 4):
    position, h, w = mesh(s, 60, 1500)
    E, _ = levels(-K**2 / position[1:-1]**4, h, w, int(7.5 / s) + 4)
    bound.append(int(np.sum(E < 0)))
    assert bound[-1] == int(np.floor(7.5 / s))


def hartree(s, box, count):
    """Self-consistent subbands at 10 K for a fixed surface depth K^2/s^4.

    The wave functions vanish at the contact (hard wall) and at the end of
    a finite box. The sheet density depends on the condition at the contact.
    """
    position, h, w = mesh(s, box, count)
    depth, t = K**2 / s**4, k_B * 10 / e / rydberg
    V = -K**2 / position[1:-1]**4
    right = 1 / h[1:]
    right[-1] = 0.0                       # no field at the far end
    for turn_number in range(120):
        E, prob = levels(V, h, w, int(7.5 / s) + 12)
        filling = t * np.logaddexp(0, -E / t) / (2 * pi)
        n = prob @ filling
        response = prob @ expit(-E / t) / (2 * pi)
        full = np.concatenate(([-depth], V, [V[-1]]))
        residual = np.diff(np.diff(full) / h) / w + 8 * pi * n
        band = np.zeros((3, len(V)))
        band[0, 1:] = 1 / h[1:-1] / w[:-1]
        band[1] = -(1 / h[:-1] + right) / w - 8 * pi * response
        band[2, :-1] = 1 / h[1:-1] / w[1:]
        change = solve_banded((1, 1), band, -residual)
        V = V + (change if turn_number < 30 else 0.5 * change)
        if np.max(abs(change)) < 1e-7 * depth:
            break
    assert np.max(abs(change)) < 1e-6 * depth
    N = filling.sum()
    centre = np.sum(w * n * (position[1:-1] - s)) / N
    return N / (225 * pi / (8 * s**5)), centre, int(np.sum(E < 0))


ratio, centre, occupied = hartree(s0, 20, 700)
ratio_fine, centre_fine, _ = hartree(s0, 30, 1400)
assert abs(ratio_fine / ratio - 1) < 0.01
ratio_half = hartree(s0 / 2, 20, 800)[0]
ratio_quarter = hartree(s0 / 4, 20, 900)[0]
errors = [abs(1 - r) for r in (ratio_fine, ratio_half, ratio_quarter)]
assert errors[0] > errors[1] > errors[2] and errors[2] < 0.5 * errors[0]

exchange = e * k_s / (4 * pi**2 * eps)
nonparabolic = (1 + phi_s / gap)**1.5
mass_effect = shift_length() / shift_length(1.2 * mass)

cm3 = 1e-6
print(f"band mass: {mass_ratio:.2f} electron masses")
print(f"relative permittivity: {eps_ratio:.0f}")
print(f"surface depth e*phi_s: {phi_s:.2f} eV; rough gap: {gap:.1f} eV")
print(f"effective Bohr radius a*: {a_star/nm:.3f} nm")
print(f"effective Rydberg: {rydberg*1e3:.2f} meV")
print(f"surface Fermi wavenumber: {k_s*nm:.4f} 1/nm")
print(f"surface density n_s: {n_s*cm3:.3e} cm^-3")
print(f"box count / density formula: {n_count/n_s:.5f}")
print(f"shift x0: {x0/nm:.3f} nm; mean depth x0/4: {x0/4/nm:.3f} nm")
print(f"constant C: {C/nm**4:.1f} V nm^4")
print(f"surface field, formula: {field*1e-8:.5f} MV/cm")
print(f"surface field, shooting: {field_num*10:.5f} MV/cm")
print(f"sheet density: {sheet*1e-4:.3e} cm^-2")
print(f"sheet charge: {sheet*e*100:.3f} uC/cm2")
for d, p, n in zip(depths, phi_num, n_num):
    print(f"shooting x={d:.2f} nm: e*phi={p*1e3:.3f} meV, n={n*cm3:.3e} cm^-3")
print(f"log slope of phi in x+x0: {slope_phi:.4f}")
print(f"log slope of n in x+x0: {slope_n:.4f}")
print(f"log slope of phi in plain x, x0 to 3x0: {slope_plain:.3f}")
print(f"field 1% too steep: phi = 0 at {edge:.2f} nm")
print(f"field 1% too shallow: phi turns up at {turn:.2f} nm")
print(f"semiclassical limit, depth x: {(X_wave-x0)/nm:.1f} nm")
print(f"zero-temperature e*phi equals kT of 10 K, depth x: {(X_cold-x0)/nm:.1f} nm")
print(f"zero-temperature e*phi equals kT of 300 K, depth x: {(X_warm-x0)/nm:.1f} nm")
print(f"surface field ratio 10 K / 0 K: {F_cold/field:.5f}")
print(f"surface field ratio 300 K / 0 K: {F_warm/field:.4f}")
for j in (1, 3):
    c = np.interp(j * x0, x_cold, n_cold) * cm3
    h3 = np.interp(j * x0, x_warm, n_warm) * cm3
    print(f"n at x={j}x0: 10 K {c:.3e}, 300 K {h3:.3e} cm^-3")
print(f"7.5 a*/x0: {7.5/s0:.3f}")
print(f"bound subbands in TF well, x0/a* = s, s/2, s/4: {bound}")
print(f"s = x0/a*: {s0:.4f}")
print(f"Hartree occupied subbands at 10 K: {occupied}")
print(f"Hartree/TF sheet density at s: {ratio_fine:.4f}")
print(f"  shift with finer mesh, longer box: {ratio_fine-ratio:.1e}")
print(f"Hartree/TF sheet density at s/2: {ratio_half:.4f}")
print(f"Hartree/TF sheet density at s/4: {ratio_quarter:.4f}")
print(f"Hartree mean depth within the longer box: {centre_fine*a_star/nm:.3f} nm")
print(f"  shift: {(centre_fine-centre)*a_star/nm:.1e} nm")
print(f"local exchange potential at surface: {exchange*1e3:.1f} meV")
print(f"nonparabolic factor on n_s (two-band): {nonparabolic:.3f}")
print(f"sheet density factor for 20% heavier mass: {mass_effect:.3f}")
print(f"band bending / gap: {phi_s/gap:.3f}")
print("checks complete")
```

It prints:

```
band mass: 0.15 electron masses
relative permittivity: 20
surface depth e*phi_s: 0.20 eV; rough gap: 1.7 eV
effective Bohr radius a*: 7.056 nm
effective Rydberg: 5.10 meV
surface Fermi wavenumber: 0.8874 1/nm
surface density n_s: 2.360e+19 cm^-3
box count / density formula: 1.00046
shift x0: 13.688 nm; mean depth x0/4: 3.422 nm
constant C: 7019.9 V nm^4
surface field, formula: 0.58447 MV/cm
surface field, shooting: 0.58447 MV/cm
sheet density: 6.460e+12 cm^-2
sheet charge: 1.035 uC/cm2
shooting x=0.00 nm: e*phi=200.000 meV, n=2.360e+19 cm^-3
shooting x=13.69 nm: e*phi=12.500 meV, n=3.687e+17 cm^-3
shooting x=27.38 nm: e*phi=2.469 meV, n=3.237e+16 cm^-3
shooting x=41.06 nm: e*phi=0.781 meV, n=5.761e+15 cm^-3
log slope of phi in x+x0: -4.0000
log slope of n in x+x0: -6.0000
log slope of phi in plain x, x0 to 3x0: -2.524
field 1% too steep: phi = 0 at 10.41 nm
field 1% too shallow: phi turns up at 9.23 nm
semiclassical limit, depth x: 69.4 nm
zero-temperature e*phi equals kT of 10 K, depth x: 39.7 nm
zero-temperature e*phi equals kT of 300 K, depth x: 9.1 nm
surface field ratio 10 K / 0 K: 1.00006
surface field ratio 300 K / 0 K: 1.0500
n at x=1x0: 10 K 3.673e+17, 300 K 4.522e+17 cm^-3
n at x=3x0: 10 K 5.829e+15, 300 K 3.963e+16 cm^-3
7.5 a*/x0: 3.866
bound subbands in TF well, x0/a* = s, s/2, s/4: [3, 7, 15]
s = x0/a*: 1.9399
Hartree occupied subbands at 10 K: 3
Hartree/TF sheet density at s: 0.6452
  shift with finer mesh, longer box: -1.1e-05
Hartree/TF sheet density at s/2: 0.7945
Hartree/TF sheet density at s/4: 0.8890
Hartree mean depth within the longer box: 5.396 nm
  shift: 2.4e-02 nm
local exchange potential at surface: 20.3 meV
nonparabolic factor on n_s (two-band): 1.182
sheet density factor for 20% heavier mass: 1.147
band bending / gap: 0.118
checks complete
```
